# Upper Raman cutoff of a three-dimensional electron gas and its carrier density: verification in Python

```python
"""Upper cutoff of single-particle Raman scattering in a 3D electron gas.

Result under test (T = 0, isotropic parabolic band, C = hbar^2/(2 m)):
    E_cut = C (q^2 + 2 q kF),   kF = E_cut/(2 C q) - q/2,   n = kF^3/(3 pi^2)
q: wavevector transfer, kF: Fermi wavenumber, n: electron density,
E: energy lost by the light. S: scattering events per volume and energy for
a constant matrix element, without screening.
Units in the example: meV and nm; the tests use C = 1 where convenient.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def cutoff(q, kf, c):
    return c * (q**2 + 2 * q * kf)


def fermi_wavenumber(energy, q, c):
    return energy / (2 * c * q) - q / 2


def density(energy, q, c):
    return fermi_wavenumber(energy, q, c)**3 / (3 * np.pi**2)


def spectrum_cold(energy, q, kf, c):
    k0 = energy / (2 * c * q) - q / 2
    area = np.minimum(energy / c, kf**2 - k0**2)
    return np.maximum(area, 0) / (8 * np.pi**2 * c * q)


def spectrum_warm(energy, q, mu, kt, c):
    k0 = energy / (2 * c * q) - q / 2
    x = (mu - c * k0**2) / kt
    logs = np.logaddexp(0, x) - np.logaddexp(0, x - energy / kt)
    return kt * logs / (-np.expm1(-energy / kt)) / (8 * np.pi**2 * c**2 * q)


# Test: enumerate plane waves in a periodic box of side 2 pi.
radius = 60
axis = np.arange(-radius, radius + 1)
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij", sparse=True)
k_squared = kx**2 + ky**2 + kz**2
filled = k_squared <= radius**2
counted_density = 2 * filled.sum() / (2 * np.pi)**3
for shift in (18, 90, 150):
    final_squared = (kx + shift)**2 + ky**2 + kz**2
    allowed = filled & (final_squared > radius**2)
    highest = (final_squared - k_squared)[allowed].max()
    assert abs(highest / cutoff(shift, radius, 1.0) - 1) < 1e-12
    # 1 percent: discreteness of the box states at the Fermi surface
    assert abs(density(highest, shift, 1.0) / counted_density - 1) < 0.01
del k_squared, filled, final_squared, allowed

# Test: line shape from random initial states, kF = 1 and C = 1.
rng = np.random.default_rng(7)
points = rng.uniform(-1, 1, (3000000, 3))
points = points[(points**2).sum(axis=1) < 1]
state_weight = 2 / (2 * np.pi)**3 * 8 / 3000000
for q_test in (0.4, 1.4, 2.5):
    final = (points**2).sum(axis=1) + 2 * q_test * points[:, 0] + q_test**2
    loss = (final - (points**2).sum(axis=1))[final > 1]
    top = cutoff(q_test, 1.0, 1.0)
    counts, edges = np.histogram(loss, bins=24, range=(0, top))
    width = edges[1] - edges[0]
    sampled = counts * state_weight / width
    fine = edges[:-1, None] + width * (np.arange(200) + 0.5) / 200
    formula = spectrum_cold(fine, q_test, 1.0, 1.0).mean(axis=1)
    # 2.5 percent of the peak: sampling noise
    assert np.max(np.abs(sampled - formula)) < 0.025 * formula.max()
    if q_test < 1:
        peak = edges[np.argmax(counts)] + width / 2
        assert abs(peak - q_test * (2 - q_test)) < width
        gap = 0.1 * 2 * q_test
        near_edge = np.sum(loss > top - gap) * state_weight
        linear_law = gap**2 / (16 * np.pi**2 * q_test**2)
        # 6 percent: curvature over the finite interval plus sampling noise
        assert abs(near_edge / linear_law - 1) < 0.06
del points, final, loss

# Test: thermal spectrum against direct integration over k_perp squared.
for q_test, e_test, kt_test in ((0.4, 0.5, 0.1), (0.4, 1.1, 0.1), (1.3, 2.0, 0.4)):
    k_par = e_test / (2 * q_test) - q_test / 2

    def occupation(u):
        start = k_par**2 + u
        return expit((1 - start) / kt_test) * expit((start + e_test - 1) / kt_test)

    direct = quad(occupation, 0, 30, points=[1, 3], limit=300)[0]
    direct /= 8 * np.pi**2 * q_test
    assert abs(spectrum_warm(e_test, q_test, 1.0, kt_test, 1.0) / direct - 1) < 1e-6

# Test: low-temperature tail decays on the energy scale (q/kF) kT.
kt_test, q_test = 1e-4, 0.3
tail = [spectrum_warm(cutoff(q_test, 1, 1) + j * q_test * kt_test,
                      q_test, 1.0, kt_test, 1.0) for j in (5, 6)]
assert abs(np.log(tail[0] / tail[1]) - 1) < 0.02

# Worked example: chosen readings and rough material values for n-GaAs.
wavelength, e_cut = 650.0, 25.0            # nm, meV
mass, index, extinction = 0.067, 3.8, 0.2
mobility = 3000.0                          # cm2/Vs, cold and heavily doped
alpha = 0.6e-3                             # Kane nonparabolicity, 1/meV
e_lo, e_to = 36.5, 33.5                    # optical phonons, meV
eps_high, eps_static, barrier = 10.9, 12.9, 0.7   # barrier in V
mev = 1e-3 * sc.e
c = sc.hbar**2 / (2 * mass * sc.m_e) / mev * 1e18         # meV nm2
hbar_c = sc.hbar * sc.c / mev * 1e9                       # meV nm
e_laser = 2 * np.pi * hbar_c / wavelength
q = index * (2 * e_laser - e_cut) / hbar_c
kf = fermi_wavenumber(e_cut, q, c)
n = density(e_cut, q, c)                                  # nm^-3
e_fermi = c * kf**2
n_no_recoil = (e_cut / (2 * c * q))**3 / (3 * np.pi**2)
assert 0 < q < kf

# Test: logarithmic sensitivities by finite differences.
sens_e, sens_q = 3 * (1 + q / (2 * kf)), -3 * (1 + q / kf)
h = 1e-5


def log_slope(function):
    return (np.log(function(1 + h)) - np.log(function(1 - h))) / (2 * h)


assert abs(log_slope(lambda s: density(e_cut * s, q, c)) - sens_e) < 1e-6
assert abs(log_slope(lambda s: density(e_cut, q, c / s)) - sens_e) < 1e-6
assert abs(log_slope(lambda s: density(e_cut, q * s, c)) - sens_q) < 1e-6

# Broadened spectra, read by the tangent at the steepest falling point.
# The collision estimate convolves the ideal spectrum with a Lorentzian. This
# ignores particle-number conservation and overstates the shift of the reading.
energy = np.arange(0.05, 120, 0.05)


def tangent_edge(signal):
    slope = np.gradient(signal, energy)
    start = np.argmax(signal)
    i = start + np.argmin(slope[start:])
    return energy[i] - signal[i] / slope[i]


cold = spectrum_cold(energy, q, kf, c)
assert abs(tangent_edge(cold) - e_cut) < 0.1              # grid step 0.05 meV
k_grid = np.linspace(0, 5 * kf, 40001)


def chemical_potential(kt):
    def excess(mu):
        filling = k_grid**2 * expit((mu - c * k_grid**2) / kt)
        return np.sum(filling) * k_grid[1] / np.pi**2 / n - 1
    return brentq(excess, -10 * e_fermi, 2 * e_fermi)


readings = {}
thermal = {}
for temperature in (10, 300):
    kt = sc.k * temperature / mev
    mu = chemical_potential(kt)
    warm = spectrum_warm(energy, q, mu, kt, c)
    readings[f"{temperature} K"] = tangent_edge(warm)
    thermal[temperature] = (kt, mu, q / kf * kt,
                            spectrum_warm(e_cut, q, mu, kt, c) / warm.max())

q_spread = q * extinction / index                         # half width
q_grid = np.linspace(0.01 * q, 6 * q, 4000)
q_weight = 1 / ((q_grid - q)**2 + q_spread**2)
q_weight /= q_weight.sum()
absorbed = np.array([np.dot(q_weight, spectrum_cold(e, q_grid, kf, c))
                     for e in energy])
readings["absorption"] = tangent_edge(absorbed)

tau = mobility * 1e-4 * mass * sc.m_e / sc.e
gamma = sc.hbar / tau / mev
kernel = gamma / np.pi / ((energy[:, None] - energy[None, :])**2 + gamma**2)
readings["collisions"] = tangent_edge(kernel @ cold * 0.05)


# Nonparabolic band: eps (1 + alpha eps) = C k^2.
def kane(k):
    return (np.sqrt(1 + 4 * alpha * c * k**2) - 1) / (2 * alpha)


kf_kane = brentq(lambda k: kane(k + q) - kane(k) - e_cut, 0.1 * kf, 5 * kf)
n_kane = kf_kane**3 / (3 * np.pi**2)
k_try = np.linspace(0, kf_kane, 301)[:, None]
cosine = np.linspace(-1, 1, 301)[None, :]
k_final = np.sqrt(np.maximum(k_try**2 + q**2 + 2 * k_try * q * cosine, 0))
gain = np.where(k_final > kf_kane, kane(k_final) - kane(k_try), 0)
assert abs(gain.max() - e_cut) < 1e-6

# Coupled modes: zeros of the long-wavelength dielectric function.
n_si = n * 1e27
e_plasma = sc.hbar * np.sqrt(n_si * sc.e**2 /
                             (sc.epsilon_0 * eps_high * mass * sc.m_e)) / mev
total = e_lo**2 + e_plasma**2
root = np.sqrt(total**2 - 4 * e_plasma**2 * e_to**2)
modes = np.sqrt([(total - root) / 2, (total + root) / 2])
for mode in modes:
    lattice = (e_lo**2 - mode**2) / (e_to**2 - mode**2)
    assert abs(lattice - e_plasma**2 / mode**2) < 1e-8

depletion = np.sqrt(2 * eps_static * sc.epsilon_0 * barrier / (sc.e * n_si)) * 1e9
probe_depth = wavelength / (8 * np.pi * extinction)
bohr = sc.physical_constants["Bohr radius"][0] * 1e9 * eps_static / mass
r_s = (3 / (4 * np.pi * n))**(1 / 3) / bohr

print(f"laser wavelength {wavelength:.0f} nm, photon energy {e_laser / 1000:.4f} eV")
print(f"chosen cutoff reading {e_cut:.1f} meV = {e_cut * mev / (sc.h * sc.c) / 100:.1f} cm^-1")
print(f"mass {mass} m_e, refractive index {index}, extinction {extinction}")
print(f"C = hbar^2/(2m) = {c:.2f} meV nm2")
print(f"wavevector transfer q = {q:.5f} nm^-1")
print(f"recoil energy C q^2 = {c * q**2:.3f} meV")
print(f"Fermi part 2 C q kF = {2 * c * q * kf:.3f} meV")
print(f"Fermi wavenumber kF = {kf:.5f} nm^-1, q/kF = {q / kf:.4f}")
print(f"Fermi energy = {e_fermi:.2f} meV")
print(f"spectral peak C q (2kF - q) = {c * q * (2 * kf - q):.2f} meV")
print(f"density n = {n * 1e21:.4e} cm^-3 = {n_si:.4e} m^-3")
print(f"density without recoil = {n_no_recoil * 1e21:.4e} cm^-3, "
      f"error {100 * (n_no_recoil / n - 1):.1f} %")
print(f"dln n/dln E = dln n/dln m = {sens_e:.3f}, dln n/dln q = {sens_q:.3f}")
for temperature, (kt, mu, scale, left) in thermal.items():
    print(f"{temperature} K: kT {kt:.3f} meV, chemical potential {mu:.2f} meV")
    print(f"{temperature} K: tail scale (q/kF)kT {scale:.3f} meV, "
          f"signal at ideal cutoff / peak {left:.4f}")
print(f"absorption: q half width {q_spread:.5f} nm^-1, relative {q_spread / q:.4f}")
print(f"mobility {mobility:.0f} cm2/Vs: tau {tau * 1e15:.1f} fs, hbar/tau {gamma:.2f} meV")
for label, edge in readings.items():
    print(f"tangent reading, {label}: {edge:.2f} meV, "
          f"density {density(edge, q, c) * 1e21:.3e} cm^-3, "
          f"error {100 * (density(edge, q, c) / n - 1):.1f} %")
print(f"Kane alpha {alpha * 1000:.1f} 1/eV: kF {kf_kane:.5f} nm^-1, "
      f"density {n_kane * 1e21:.4e} cm^-3")
print(f"Kane density relative to parabolic: {100 * (n_kane / n - 1):.1f} % change")
print(f"phonons LO {e_lo} meV, TO {e_to} meV; eps_high {eps_high}, eps_static {eps_static}")
print(f"bare plasmon {e_plasma:.2f} meV; coupled modes {modes[0]:.2f} and {modes[1]:.2f} meV")
print(f"surface barrier {barrier} V: depletion {depletion:.1f} nm, "
      f"probing depth {probe_depth:.1f} nm")
print(f"signal share of depleted layer if uniform: {1 - np.exp(-depletion / probe_depth):.3f}")
print(f"interaction parameter r_s = {r_s:.3f}")
print("tests ok")
```

Output:

```
laser wavelength 650 nm, photon energy 1.9074 eV
chosen cutoff reading 25.0 meV = 201.6 cm^-1
mass 0.067 m_e, refractive index 3.8, extinction 0.2
C = hbar^2/(2m) = 568.65 meV nm2
wavevector transfer q = 0.07298 nm^-1
recoil energy C q^2 = 3.029 meV
Fermi part 2 C q kF = 21.971 meV
Fermi wavenumber kF = 0.26470 nm^-1, q/kF = 0.2757
Fermi energy = 39.84 meV
spectral peak C q (2kF - q) = 18.94 meV
density n = 6.2636e+17 cm^-3 = 6.2636e+23 m^-3
density without recoil = 9.2276e+17 cm^-3, error 47.3 %
dln n/dln E = dln n/dln m = 3.414, dln n/dln q = -3.827
10 K: kT 0.862 meV, chemical potential 39.83 meV
10 K: tail scale (q/kF)kT 0.238 meV, signal at ideal cutoff / peak 0.0320
300 K: kT 25.852 meV, chemical potential 22.31 meV
300 K: tail scale (q/kF)kT 7.128 meV, signal at ideal cutoff / peak 0.4981
absorption: q half width 0.00384 nm^-1, relative 0.0526
mobility 3000 cm2/Vs: tau 114.3 fs, hbar/tau 5.76 meV
tangent reading, 10 K: 25.04 meV, density 6.298e+17 cm^-3, error 0.5 %
tangent reading, 300 K: 34.77 meV, density 1.889e+18 cm^-3, error 201.6 %
tangent reading, absorption: 25.89 meV, density 7.057e+17 cm^-3, error 12.7 %
tangent reading, collisions: 31.09 meV, density 1.304e+18 cm^-3, error 108.2 %
Kane alpha 0.6 1/eV: kF 0.28553 nm^-1, density 7.8618e+17 cm^-3
Kane density relative to parabolic: 25.5 % change
phonons LO 36.5 meV, TO 33.5 meV; eps_high 10.9, eps_static 12.9
bare plasmon 34.39 meV; coupled modes 27.45 and 41.97 meV
surface barrier 0.7 V: depletion 39.9 nm, probing depth 129.3 nm
signal share of depleted layer if uniform: 0.266
interaction parameter r_s = 0.712
tests ok
```
